# Where does the TD-DFTB coupling matrix come from, and can it be solved by hand for a dimer?

In time-dependent density-functional tight binding (TD-DFTB), the squared singlet excitation energies are the eigenvalues of

$$\Omega_{ia,jb}=\Delta_{ia}^2\,\delta_{ij}\delta_{ab}+4\sqrt{\Delta_{ia}}\,K_{ia,jb}\sqrt{\Delta_{jb}},\qquad K_{ia,jb}=\sum_{A,B}q_A^{ia}\gamma_{AB}\,q_B^{jb},$$

where the $\Delta_{ia}$ are orbital energy differences and the $q_A^{ia}$ are Mulliken transition charges. I would like to see this derived from the tight-binding energy itself, with the overlap matrix kept throughout.

1. Why do the same charges appear in the coupling and in the transition dipole, and where does the factor 4 come from?
2. What happens to a transition between two orbitals on the same atom?
3. Is there a closed solution for the $\sigma\to\sigma^*$ transition of a dimer such as Li₂ or Na₂, described by one $s$ orbital per atom?

## Answer

In this model both the electron interaction and the external field act through the atomic populations. One set of matrices, the Mulliken matrices defined below, therefore fixes how a potential drives a transition and how a transition moves charge. The coupling matrix follows by linearising the equation of motion of the orbitals.

### 1. Premises

I use atomic units, $\hbar=m_e=e=4\pi\varepsilon_0=1$. Populations count electrons, so a positive population is a negative charge. The indices $A,B$ label the $N$ atoms, $i,j$ occupied orbitals, $a,b$ empty orbitals and $p,r$ orbitals of either kind.

**P1. Basis.** The nuclei of a neutral molecule are fixed at distinct positions $\mathbf R_A$. Orbitals are coefficient columns $c$ in a finite basis of real, linearly independent, atom-centred functions $\phi_\mu$, with overlap matrix $\mathsf S$.

**P2. Closed shell.** Each occupied orbital holds two electrons of opposite spin, which move together. The response under study is thus the singlet response.

**P3. Mulliken populations.** Let $\mathsf P_A$ be the diagonal matrix with entry 1 for basis functions on atom $A$ and 0 for the others. Define

$$\mathsf M_A=\tfrac12(\mathsf P_A\mathsf S+\mathsf S\mathsf P_A),\qquad n_A=2\sum_i c_i^\dagger\mathsf M_Ac_i .\tag{1}$$

Each $\mathsf M_A$ is real and symmetric, and $\sum_A\mathsf P_A=\mathsf 1$ gives $\sum_A\mathsf M_A=\mathsf S$. The excess population is $Q_A=n_A-n_A^0$, where $n_A^0$ is the number of valence electrons of the neutral atom.

**P4. Energy and dipole.** The dipole moment is that of the atomic charges, $\mathbf D=-\sum_AQ_A\mathbf R_A$. In a uniform electric field $\mathbf F$ the energy is

$$E=2\sum_i c_i^\dagger\mathsf H^0c_i+\frac12\sum_{A,B}Q_A\gamma_{AB}Q_B+\sum_AQ_A\,\mathbf F\cdot\mathbf R_A+E_{\rm rep}.\tag{2}$$

The matrix $\mathsf H^0$ is real, symmetric and independent of the populations. The repulsive term $E_{\rm rep}$ depends on the nuclear positions and is a constant here.

**P5. Interaction.** The excess population of atom $A$ is spread over a normalised Gaussian cloud $g_A(\mathbf r)\propto\exp(-|\mathbf r-\mathbf R_A|^2/2\ell_A^2)$, and

$$\gamma_{AB}=\iint\frac{g_A(\mathbf r)\,g_B(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r' .\tag{3}$$

The width $\ell_A$ is chosen so that $\gamma_{AA}$ equals a prescribed Hubbard parameter $U_A$.

**P6. Adiabatic linear response.** The orbitals obey $\mathrm i\,\mathsf S\dot c_i=\mathsf H(t)\,c_i$, where $\mathsf H(t)$ is the Hamiltonian that follows from (2), evaluated with the populations at the same instant. The unperturbed state is a self-consistent ground state with every empty level above every occupied one. The field is kept to first order, and there is no damping.

These six premises are the range of validity of what follows.

### 2. The Hamiltonian and the matrix γ

Vary (2) with respect to $c_i^\dagger$. By (1), $\partial n_A/\partial c_i^\dagger=2\mathsf M_Ac_i$, so the chain rule gives $\partial E/\partial c_i^\dagger=2\mathsf Hc_i$ with

$$\mathsf H=\mathsf H^0+\sum_AV_A\mathsf M_A,\qquad V_A=\sum_B\gamma_{AB}Q_B+\mathbf F\cdot\mathbf R_A .\tag{4}$$

For $\mu$ on atom $A$ and $\nu$ on atom $B$ this reads $H_{\mu\nu}=H^0_{\mu\nu}+\tfrac12S_{\mu\nu}(V_A+V_B)$. The ground-state Hamiltonian $\mathsf H^{\rm gs}$ at zero field is real and symmetric, so its orbitals can be chosen real:

$$\mathsf H^{\rm gs}c_p=\varepsilon_p\mathsf Sc_p,\qquad c_p^{\mathsf T}\mathsf Sc_r=\delta_{pr},\qquad\Delta_{ia}=\varepsilon_a-\varepsilon_i>0 .$$

From here on, $c_p$ without a time argument denotes these ground-state columns.

We need two properties of $\gamma$. First, the Coulomb kernel has the Fourier transform $4\pi/k^2$, so for real numbers $\lambda_A$ that are not all zero,

$$\sum_{A,B}\lambda_A\gamma_{AB}\lambda_B=\int\frac{d^3k}{(2\pi)^3}\,\frac{4\pi}{k^2}\,\Big|\sum_A\lambda_A\tilde g_A(\mathbf k)\Big|^2>0 .\tag{5}$$

Thus $\gamma$ is positive definite. Second, take two clouds of equal width $\ell$ a distance $R$ apart. Each transform has modulus $e^{-\ell^2k^2/2}$, and the angular integration leaves

$$\gamma_{AB}=\frac2\pi\int_0^\infty e^{-\ell^2k^2}\,\frac{\sin kR}{kR}\,dk=\frac1R\,\operatorname{erf}\frac{R}{2\ell}.$$

The limit $R\to0$ gives $U=1/(\sqrt\pi\,\ell)$. Eliminating $\ell$,

$$\gamma_{AB}=\frac1R\,\operatorname{erf}\!\Big(\frac{\sqrt\pi}{2}\,UR\Big).\tag{6}$$

### 3. Transition charges

Define the transition charges as the matrix elements of $\mathsf M_A$ between ground-state orbitals:

$$q_A^{pr}=c_p^{\mathsf T}\mathsf M_Ac_r=\frac12\sum_{\mu\in A}\sum_\nu S_{\mu\nu}\,(c_{\mu p}c_{\nu r}+c_{\mu r}c_{\nu p}).\tag{7}$$

They are symmetric in $p$ and $r$. Summing over atoms turns $\mathsf M_A$ into $\mathsf S$, and orthonormality gives

$$\sum_Aq_A^{pr}=\delta_{pr},\qquad\text{in particular}\qquad\sum_Aq_A^{ia}=0 .\tag{8}$$

A transition therefore moves charge between atoms and conserves its total.

Now let the site potentials change by $v_A$. By (4) the Hamiltonian changes by $\delta\mathsf H=\sum_Av_A\mathsf M_A$, whose matrix elements are

$$c_p^{\mathsf T}\,\delta\mathsf H\,c_r=\sum_Aq_A^{pr}v_A .\tag{9}$$

For the external part, $v_A=\mathbf F\cdot\mathbf R_A$, the element between an occupied and an empty orbital is $\mathbf F\cdot\mathbf d_{ia}$, with

$$\boxed{\;\mathbf d_{ia}=\sum_Aq_A^{ia}\,\mathbf R_A\;}\tag{10}$$

I call $\mathbf d_{ia}$ the transition dipole; it plays the part of the matrix element of position, without the sign of the electron's charge. Shifting all positions by $\mathbf R_0$ adds $\mathbf R_0\sum_Aq_A^{ia}$, which vanishes by (8). Hence $\mathbf d_{ia}$ is independent of the origin.

### 4. Linearising the motion

Expand each occupied orbital in the ground-state orbitals,

$$c_i(t)=e^{-\mathrm i\varepsilon_it}\Big[c_i+\sum_pu_{pi}(t)\,c_p\Big],$$

where the $u_{pi}$ are of first order in the field. Insert this into the equation of motion. The zeroth-order terms cancel, and the first-order terms are

$$\sum_p(\varepsilon_iu_{pi}+\mathrm i\dot u_{pi})\,\mathsf Sc_p=\sum_p\varepsilon_pu_{pi}\,\mathsf Sc_p+\delta\mathsf H\,c_i .$$

Multiplying from the left by $c_a^{\mathsf T}$ and using (9),

$$\mathrm i\dot u_{ai}=\Delta_{ia}u_{ai}+\sum_Aq_A^{ia}v_A .\tag{11}$$

The same expansion inserted into (1) gives the first-order change of the populations,

$$\delta n_A=2\sum_i\sum_pq_A^{pi}\,(u_{pi}+u_{pi}^*).$$

The terms in which $p$ is occupied cancel. To see this, note that $\mathsf H(t)$ is Hermitian, so the motion conserves $c_i^\dagger(t)\,\mathsf S\,c_j(t)=\delta_{ij}$. To first order this says $u_{ij}+u_{ji}^*=0$. The real part of $u_{ij}$ is then antisymmetric in $i,j$, while $q_A^{ij}$ is symmetric, and their product sums to zero.

Write $u_{ai}=x_{ia}+\mathrm iy_{ia}$ with real $x$ and $y$. What remains is

$$\delta n_A=4\sum_{ia}q_A^{ia}\,x_{ia}.\tag{12}$$

**This is the factor 4:** a factor 2 for the two spins, and a factor 2 from $u+u^*$.

The real and imaginary parts of (11) are

$$\dot y_{ia}=-\Delta_{ia}x_{ia}-\sum_Aq_A^{ia}v_A,\qquad\dot x_{ia}=\Delta_{ia}y_{ia}.$$

Differentiating the second equation and substituting the first eliminates $y$:

$$\ddot x_{ia}+\Delta_{ia}^2x_{ia}=-\Delta_{ia}\sum_Aq_A^{ia}v_A .\tag{13}$$

Each transition is an oscillator driven by the site potentials. By (4), those potentials contain the response of all the oscillators:

$$v_A=\mathbf F\cdot\mathbf R_A+\sum_B\gamma_{AB}\,\delta n_B .\tag{14}$$

Insert (12) into (14) and contract with $q_A^{ia}$. The result is

$$\sum_Aq_A^{ia}v_A=\mathbf F\cdot\mathbf d_{ia}+4\sum_{jb}K_{ia,jb}\,x_{jb},$$

with the coupling matrix

$$\boxed{\;K_{ia,jb}=\sum_{A,B}q_A^{ia}\,\gamma_{AB}\,q_B^{jb}\;}\tag{15}$$

Read from right to left, transition $jb$ displaces charge, $\gamma$ converts that charge into site potentials, and these drive transition $ia$. The same charges stand on both sides because the matrix $\mathsf M_A$ that measures a population in (1) also multiplies the potential in (4). By (3), $K_{ia,jb}$ is the Coulomb interaction of the two model transition densities $\sum_Aq_A^{ia}g_A$ and $\sum_Bq_B^{jb}g_B$.

Equation (13) now contains the matrix $\Delta_{ia}K_{ia,jb}$, which need not be symmetric. Substitute $x_{ia}=\sqrt{\Delta_{ia}}\,X_{ia}$ and divide by $\sqrt{\Delta_{ia}}$:

$$\ddot X_{ia}+\sum_{jb}\Omega_{ia,jb}X_{jb}=-\mathbf F\cdot\mathbf t_{ia},\qquad\mathbf t_{ia}=\sqrt{\Delta_{ia}}\,\mathbf d_{ia},\tag{16}$$

$$\Omega_{ia,jb}=\Delta_{ia}^2\,\delta_{ij}\delta_{ab}+4\sqrt{\Delta_{ia}}\,K_{ia,jb}\sqrt{\Delta_{jb}} .\tag{17}$$

This is the matrix in the question. Without a field, (16) has the normal modes $X=Z^I\cos\omega_It$, where

$$\Omega Z^I=\omega_I^2Z^I .$$

Since $\Omega$ is real and symmetric, the $Z^I$ can be taken orthonormal. By (5) the coupling term in (17) is positive semidefinite, so $\Omega$ is positive definite and the excitation energies $\omega_I$ are real.

### 5. Polarisability and oscillator strengths

Take $\mathbf F(t)=\mathbf F\cos\omega t$ with $\omega$ different from every $\omega_I$. The part of the solution of (16) that oscillates at this frequency has the amplitude

$$X=-(\Omega-\omega^2)^{-1}\,(\mathbf F\cdot\mathbf t).$$

By P4, (10) and (12), the induced dipole is

$$\delta\mathbf D=-\sum_A\mathbf R_A\,\delta n_A=-4\sum_{ia}\mathbf t_{ia}X_{ia}.$$

Define the polarisability by $\delta D_\xi=\sum_\eta\alpha_{\xi\eta}F_\eta$, with Cartesian indices $\xi,\eta$. The two minus signs cancel:

$$\alpha_{\xi\eta}(\omega)=4\,t_\xi^{\mathsf T}(\Omega-\omega^2)^{-1}t_\eta .\tag{18}$$

The oscillator strengths $f_I$ are defined by the pole expansion of the orientational average,

$$\frac13\sum_\xi\alpha_{\xi\xi}(\omega)=\sum_I\frac{f_I}{\omega_I^2-\omega^2}.$$

Expanding the inverse in (18) in the eigenvectors $Z^I$ identifies them as

$$f_I=\frac43\,\Big|\sum_{ia}\sqrt{\Delta_{ia}}\;\mathbf d_{ia}\,Z^I_{ia}\Big|^2 .\tag{19}$$

Completeness of the eigenvectors gives $\sum_If_I=\tfrac43\sum_{ia}\Delta_{ia}|\mathbf d_{ia}|^2$. For given ground-state orbitals and energies, the coupling therefore redistributes strength among the transitions and conserves the sum.

The factorised form of $K$ also allows the response to be solved in the space of atoms. For $\omega$ different from every $\Delta_{ia}$, equations (12) and (13) give $\delta n=\chi^0v$, with

$$\chi^0_{AB}(\omega)=-4\sum_{ia}\frac{\Delta_{ia}\,q_A^{ia}q_B^{ia}}{\Delta_{ia}^2-\omega^2}.$$

Let $R_\xi$ be the column of the atoms' $\xi$ coordinates. Then (14) becomes $(1-\chi^0\gamma)\,\delta n=\chi^0\sum_\eta R_\eta F_\eta$, and

$$\alpha_{\xi\eta}(\omega)=-R_\xi^{\mathsf T}\,(1-\chi^0\gamma)^{-1}\chi^0R_\eta .\tag{20}$$

This linear system has dimension $N$, whatever the number of transitions. Excitation energies that differ from all the $\Delta_{ia}$ are the roots of $\det(1-\chi^0\gamma)=0$.

### 6. One-centre transitions

Suppose that the coefficients of both orbitals $i$ and $a$ vanish outside one atom $A$. For any other atom $B$ we have $\mathsf P_Bc_i=\mathsf P_Bc_a=0$, so (7) gives $q_B^{ia}=0$. The sum rule (8) then forces $q_A^{ia}=0$ as well.

With all its transition charges zero, the pair $ia$ has a vanishing row and column in $K$, and $\mathbf d_{ia}=0$. Its unit vector is an eigenvector of $\Omega$, and

$$\boxed{\;\omega=\Delta_{ia},\qquad f=0\;}\tag{21}$$

The same conclusion follows if all nuclei lie in a mirror plane and the two orbitals have opposite parity under the reflection. Choose basis functions that are even or odd. The overlap matrix has no elements between the two classes, so neither has any $\mathsf M_A$, and (7) vanishes. This covers the $\sigma\to\pi$ transitions of a linear molecule.

The zero strength in (21) is a consequence of P3 and P4, which assign one point charge to each atom. As an example, take the normalised functions $\phi_s\propto e^{-\zeta r^2}$ and $\phi_p=2\sqrt\zeta\,z\,\phi_s$ on one atom. The mean of $z^2$ in $\phi_s$ is $1/(4\zeta)$, so

$$\int\phi_s\,z\,\phi_p\,d^3r=\frac{1}{2\sqrt\zeta}.$$

The product $\phi_s\phi_p$ has a dipole but no net charge, and (10) assigns it the value zero.

### 7. The homonuclear two-orbital dimer

Place two identical atoms at $z_A=R/2$ and $z_B=-R/2$, each with one $s$ orbital and one electron. Write

$$\mathsf S=\begin{pmatrix}1&S\\S&1\end{pmatrix},\qquad\mathsf H^0=\begin{pmatrix}\varepsilon&h\\h&\varepsilon\end{pmatrix},\qquad\gamma=\begin{pmatrix}U&\gamma_{AB}\\\gamma_{AB}&U\end{pmatrix},$$

and assume $0\le S<1$ and $h<\varepsilon S$. The solutions of $\mathsf H^0c_\pm=\varepsilon_\pm\mathsf Sc_\pm$ are

$$c_\pm=\frac1{\sqrt{2(1\pm S)}}\begin{pmatrix}1\\\pm1\end{pmatrix},\qquad\varepsilon_\pm=\frac{\varepsilon\pm h}{1\pm S}.$$

Their separation is

$$\Delta=\varepsilon_--\varepsilon_+=\frac{2(\varepsilon S-h)}{1-S^2}>0,$$

so the bonding orbital $\sigma=c_+$ is occupied and $\sigma^*=c_-$ is empty. The Mulliken matrices are

$$\mathsf M_A=\begin{pmatrix}1&S/2\\S/2&0\end{pmatrix},\qquad\mathsf M_B=\begin{pmatrix}0&S/2\\S/2&1\end{pmatrix}.$$

They give $q_A^{\pm\pm}=q_B^{\pm\pm}=\tfrac12$. Each atom holds one electron in the ground state, so $Q_A=Q_B=0$ and $\mathsf H^{\rm gs}=\mathsf H^0$. The orbitals above are therefore self-consistent.

For the single transition,

$$q_A^{+-}=\frac{1-S/2+S/2}{\sqrt{2(1+S)}\,\sqrt{2(1-S)}}=\frac{1}{2\sqrt{1-S^2}}\equiv q,\qquad q_B^{+-}=-q,\tag{22}$$

in agreement with (8). Equations (15) and (10) then give

$$K=2q^2(U-\gamma_{AB})=\frac{U-\gamma_{AB}}{2(1-S^2)},\qquad d_z=qR=\frac{R}{2\sqrt{1-S^2}} .$$

The matrix (17) has one element, $\Delta^2+4\Delta K$. The excitation energy $\omega_0$ is thus given by

$$\boxed{\;\omega_0^2=\Delta^2+\frac{2\Delta\,(U-\gamma_{AB})}{1-S^2}\;}\tag{23}$$

Choosing $\lambda=(1,-1)$ in (5) shows that $U>\gamma_{AB}$, so the singlet lies above the orbital gap. From (19) and (18), the strength and the polarisability along the bond are

$$f=\frac{\Delta R^2}{3(1-S^2)},\qquad\alpha_\parallel(\omega)=\frac{3f}{\omega_0^2-\omega^2}.\tag{24}$$

The perpendicular polarisability vanishes in this basis, because $\mathbf d$ points along the bond. The strength contains neither $U$ nor $\gamma_{AB}$: the coupling moves the pole and leaves its strength unchanged. The static polarisability is therefore the uncoupled value $\alpha_\parallel^0=3f/\Delta^2$ multiplied by $\Delta^2/\omega_0^2$:

$$\alpha_\parallel(0)=\frac{R^2}{(1-S^2)\,\Delta+2(U-\gamma_{AB})}.\tag{25}$$

**A check without time dependence.** In a static field $F$ along $z$, put both electrons into the normalised orbital $c_+\cos\theta+c_-\sin\theta$. Equations (1) and (22) give $Q_A=-Q_B=2q\sin2\theta$, and the energy (2) becomes

$$E=E_0+2\Delta\sin^2\theta+4q^2(U-\gamma_{AB})\sin^22\theta+2qFR\sin2\theta ,$$

where $E_0$ is the ground-state energy at zero field. To second order in $\theta$ and $F$,

$$E-E_0=\big[2\Delta+16q^2(U-\gamma_{AB})\big]\theta^2+4qFR\,\theta .$$

The minimum over $\theta$ is

$$E-E_0=-\frac{2q^2R^2F^2}{\Delta+8q^2(U-\gamma_{AB})}.$$

Equating this to $-\tfrac12\alpha_\parallel(0)F^2$ and using $4q^2=1/(1-S^2)$ reproduces (25), including the factor 2 in front of $U-\gamma_{AB}$.

### 8. Numerical illustration

Take two model alkali dimers, labelled Li₂-like and Na₂-like. Their bond lengths, overlaps, orbital gaps and Hubbard parameters are assumed round values, so the results belong to the models and not to the real molecules.

The interaction $\gamma_{AB}$ follows from (6), the charge from (22), the excitation energy from (23), and the strength and polarisabilities from (24) and (25). Polarisabilities are in atomic units, that is, in cubic bohr, $a_0^3$. The dynamic value is taken at a photon energy of 1.0 eV.

| Quantity | Li₂-like | Na₂-like |
|---|---|---|
| $R$ (Å), assumed | 2.7 | 3.1 |
| $S$, assumed | 0.6 | 0.5 |
| $\Delta$ (eV), assumed | 1.5 | 1.3 |
| $U$ (eV), assumed | 5.0 | 4.5 |
| $\gamma_{AB}$ (eV) | 4.05 | 3.60 |
| $q$ | 0.625 | 0.577 |
| $K$ (eV) | 0.740 | 0.599 |
| $\omega_0$ (eV) | 2.59 | 2.19 |
| $f$ | 0.747 | 0.729 |
| $\alpha_\parallel^0$, uncoupled ($a_0^3$) | 738 | 958 |
| $\alpha_\parallel(0)$ ($a_0^3$) | 248 | 337 |
| $\alpha_\parallel(\omega)$ ($a_0^3$) | 292 | 425 |

In both models the coupling term in (23) exceeds $\Delta^2$. It raises the $\sigma\to\sigma^*$ excitation above the orbital gap by 1.09 eV in the Li₂-like dimer and by 0.892 eV in the Na₂-like dimer. The ratios $\Delta^2/\omega_0^2$ are 0.336 and 0.352, so the same coupling reduces the static polarisability of each model to about a third of its uncoupled value.